# Equalising the backscatter background with a GHOST exposure

Electrons that scatter back from the wafer expose resist far from the place where they entered. The GHOST method adds a second, blurred exposure of the inverse pattern, so that the background no longer depends on the layout. The problems below derive its dose, its blur and its cost in contrast, and apply them to a scattering-mask projection tool at 100 keV.

**Conventions.** The pattern function $p(\mathbf r)$ is 1 where the resist is to be exposed and 0 elsewhere. Doses are charges per wafer area. Deposited energy $E$ is divided by the energy that unit dose deposits through forward scattering, so it has the unit of a dose. The forward range is taken as zero unless stated otherwise. Backscattering deposits $\eta$ times the forward energy, spread by

$$g(r)=\frac{1}{\pi\beta^2}e^{-r^2/\beta^2},\qquad F(k)=\int g\,e^{-i\mathbf k\cdot\mathbf r}\,d^2r=e^{-\beta^2k^2/4}.$$

Thus $\beta$ is a $1/e$ radius, and $g$ has unit integral. A star denotes convolution. The resist response is linear in dose up to development, and the wafer is laterally uniform.

## Problem 1: How does the background follow the layout?

A pattern receives dose $Q$. Its features are small compared with $\beta$, and its density $d$ (the exposed area fraction) is constant over a region wide compared with $\beta$. Find the energy in exposed and unexposed places, the midpoint between them, and the contrast $C=(E_\text{hi}-E_\text{lo})/(E_\text{hi}+E_\text{lo})$.

**Solution.** The deposited energy is

$$E=Q\,(p+\eta\,g*p).$$

Inside the region $g$ averages over many features, so $g*p=d$. Hence

$$E_\text{hi}=Q(1+\eta d),\qquad E_\text{lo}=Q\eta d,$$

$$M=\tfrac12(E_\text{hi}+E_\text{lo})=Q\left(\tfrac12+\eta d\right),\qquad C=\frac{1}{1+2\eta d}.$$

The midpoint rises with density. A single development threshold therefore cannot sit at the midpoint for two different densities exposed with the same $Q$.

For numbers, take a model wafer with an assumed $\eta$ of 0.6:

| Density $d$ | Midpoint $M/Q$ | Contrast $C$ |
|---|---|---|
| 0 (isolated feature) | 1/2 | 1 |
| 1/2 | 0.800 | 0.625 |
| 1 (small gap in a large exposed area) | 1.10 | 0.455 |

## Problem 2: Which second exposure removes the dependence?

Expose the inverse pattern $1-p$ with dose $Q_c$ and a beam of profile $h(r)$, where $\int h\,d^2r=1$. Find $Q_c$ and the transform $H(k)$ of $h$ that make the background uniform for every pattern.

**Solution.** The second exposure also backscatters. The total energy is

$$E=Q(p+\eta\,g*p)+Q_c\,(h+\eta\,g*h)*(1-p).$$

The kernel $h+\eta\,g*h$ has integral $1+\eta$, so its action on the constant 1 gives $1+\eta$. Separating the constant from the pattern-dependent part,

$$E=Qp+Q_c(1+\eta)+\left[Q\eta\,g-Q_c(h+\eta\,g*h)\right]*p.$$

The first term is the wanted image. The background is uniform for every $p$ if the bracket vanishes. In Fourier space this reads

$$\frac{Q_c}{Q}H(k)=\frac{\eta F(k)}{1+\eta F(k)}.$$

The normalisations $H(0)=1$ and $F(0)=1$ then fix the dose:

$$\boxed{Q_c=\frac{\eta}{1+\eta}\,Q},\qquad H(k)=\frac{(1+\eta)F(k)}{1+\eta F(k)}.$$

The dose ratio is $\eta/(1+\eta)$ rather than $\eta$ because the correcting electrons supply backscattered energy of their own. For the model wafer, $Q_c/Q$ is 0.375.

Substitution into the energy gives $E=Q(p+\eta)$. Every place now has the background that Problem 1 found for $d=1$.

## Problem 3: How wide should the correcting beam be?

Replace the required profile by a Gaussian of $1/e$ radius $\beta_c$. Find $\beta_c$ (a) from the second moment and (b) from the value at the centre. Compare both with the Owen–Rissman width $\beta/(1+\eta)^{1/4}$.

**Solution.** Put $w=\beta^2k^2/4$, so that $F=e^{-w}$ and

$$H=\frac{(1+\eta)e^{-w}}{1+\eta e^{-w}}.$$

**(a) Second moment.** For a radially symmetric profile, $H(k)=\int h\,J_0(kr)\,d^2r$. The series $J_0(x)=1-x^2/4+x^4/64-\dots$ gives

$$H=1-\frac{\langle r^2\rangle}{\beta^2}\,w+\frac{\langle r^4\rangle}{4\beta^4}\,w^2-\dots$$

Differentiating the closed form at $w=0$ gives $H'(0)=-1/(1+\eta)$. Therefore $\langle r^2\rangle=\beta^2/(1+\eta)$. A Gaussian of radius $\beta_c$ has $\langle r^2\rangle=\beta_c^2$, so

$$\beta_c=\frac{\beta}{\sqrt{1+\eta}}\qquad\text{(second moment)}.$$

**(b) Central value.** The inverse transform at $r=0$ is

$$h(0)=\frac{1}{2\pi}\int_0^\infty H\,k\,dk=\frac{1}{\pi\beta^2}\int_0^\infty\frac{(1+\eta)e^{-w}}{1+\eta e^{-w}}\,dw=\frac{(1+\eta)\ln(1+\eta)}{\pi\beta^2\,\eta}.$$

Setting this equal to the Gaussian's central value $1/(\pi\beta_c^2)$ yields

$$\beta_c=\beta\sqrt{\frac{\eta}{(1+\eta)\ln(1+\eta)}}\qquad\text{(central value)}.$$

**Comparison.** For small $\eta$ the squared widths divided by $\beta^2$ are

$$\frac{\eta}{(1+\eta)\ln(1+\eta)}=1-\frac{\eta}{2}+\frac{5\eta^2}{12}-\dots,\qquad \frac{1}{\sqrt{1+\eta}}=1-\frac{\eta}{2}+\frac{3\eta^2}{8}-\dots$$

The Owen–Rissman width thus agrees with the central-value width to first order in $\eta$, and the squared widths differ by $\eta^2\beta^2/24$ in second order. The second-moment choice has the squared width $1-\eta+\dots$ and is narrower. For the model wafer:

| Criterion | $\beta_c/\beta$ |
|---|---|
| Second moment | 0.791 |
| Owen–Rissman | 0.889 |
| Central value | 0.893 |

All three beams are narrower than the backscatter distribution. The reason is again the correcting beam's own backscatter, which broadens the energy it deposits.

## Problem 4: Can a real beam have the required profile?

A beam profile cannot be negative. Use the fourth moment to find a range of $\eta$ in which the profile of Problem 2 is impossible for a beam.

**Solution.** $H$ is smooth and falls off like a Gaussian together with its derivatives, so the moments of $h$ exist. The second derivative of the closed form at $w=0$ is

$$H''(0)=\frac{1-\eta}{(1+\eta)^2}.$$

The series in Problem 3 gives $H''(0)=\langle r^4\rangle/(2\beta^4)$. Hence

$$\langle r^4\rangle=\frac{2(1-\eta)\beta^4}{(1+\eta)^2},\qquad \frac{\langle r^4\rangle}{\langle r^2\rangle^2}=2(1-\eta).$$

For a non-negative profile of unit integral, the Cauchy–Schwarz inequality demands $\langle r^2\rangle^2\le\langle r^4\rangle$. This fails for $\eta>1/2$. The required $h$ must then be negative somewhere, and no single beam can supply it.

The model wafer lies in this range: its moment ratio is 0.800, below 1. A Gaussian correction therefore leaves a residue, which the next problem calculates.

## Problem 5: What does a Gaussian beam leave behind at a large edge?

Let the half-plane $x>0$ be exposed. Use $Q_c=\eta Q/(1+\eta)$ and a Gaussian correcting beam of radius $\beta_c$. Find the deviation of the background from $\eta Q$.

**Solution.** Convolving the half-plane with a Gaussian of radius $b$ gives $\frac12[1+\operatorname{erf}(x/b)]$. The inverse half-plane gives $\frac12[1-\operatorname{erf}(x/b)]$. The correcting beam followed by backscattering is a Gaussian of radius $\sqrt{\beta^2+\beta_c^2}$, since squared radii add under convolution. Adding the three background terms, the constants sum to $\eta Q$, and the remainder is

$$\frac{\delta(x)}{Q}=\frac{\eta}{2}\left\{\operatorname{erf}\frac{x}{\beta}-\frac{1}{1+\eta}\left[\operatorname{erf}\frac{x}{\beta_c}+\eta\,\operatorname{erf}\frac{x}{\sqrt{\beta^2+\beta_c^2}}\right]\right\}.$$

The deviation is odd in $x$ and vanishes at the edge and far from it. The correct dose thus equalises the background of large areas whatever the beam width. The width governs the transition between them.

For the model wafer, the largest $|\delta|/Q$ is 0.00913 with the second-moment width and 0.00670 with the Owen–Rissman width. Without correction the background runs from 0 to $\eta Q$ across the edge, a deviation of up to 0.300 $Q$ from its mean. By this edge criterion the Owen–Rissman width is the better of the two, and it is used below.

## Problem 6: What is the price in contrast and dose latitude?

Assume that the background has been equalised. Find the contrast. Then let a finite forward blur turn each pattern edge into a smooth profile with value 1/2 and slope $S$ at the nominal edge. All doses are too large by a small fraction $\varepsilon$. By how much does the edge move, compared with the uncorrected pattern of density $d$ developed at its own midpoint?

**Solution.** From $E=Q(p+\eta)$,

$$E_\text{hi}=Q(1+\eta),\qquad E_\text{lo}=Q\eta,\qquad \boxed{C=\frac{1}{1+2\eta}}.$$

This equals the uncorrected contrast at $d=1$. Correction brings every density to the contrast that the densest pattern had before.

For the edge shift, the threshold equals the midpoint $M$ at the correct dose. The dose error multiplies $E$ by $1+\varepsilon$ and raises the energy at the nominal edge by $\varepsilon M$. The energy slope there is $QS$, because the background is flat across the edge in both cases. To first order the edge moves by

$$|\Delta x|=\frac{|\varepsilon| M}{QS}.$$

The midpoint is $Q(\frac12+\eta)$ after correction and $Q(\frac12+\eta d)$ before it, so

$$\frac{|\Delta x|_\text{corrected}}{|\Delta x|_\text{uncorrected}}=\frac{1+2\eta}{1+2\eta d}.$$

For the model wafer at $d=1/2$ this ratio is 1.38. One threshold now serves all densities, but edges in layouts with $d<1$ react more strongly to a common dose error.

## Problem 7: A scattering mask that makes its own GHOST exposure

A projection tool at 100 keV illuminates a mask made of a thin membrane with a patterned scattering layer. Bare membrane defines the areas to be exposed. An aperture behind the mask has two openings:

- A central opening passes weakly scattered electrons, which form the sharp image.
- A surrounding ring passes more strongly scattered electrons, which reach the wafer with a Gaussian blur of radius $\beta_c$. Evenly spaced spokes leave a fraction $f$ of the ring open.

Both groups are taken to arrive with the same energy and to have the same $\eta$ and $\beta$, and their doses add. All lengths and doses refer to the wafer. The assumed fractions of the illuminating dose $D$ are:

| Mask area | Through the centre | Through the fully open ring |
|---|---|---|
| Membrane | $T_m$ = 0.5 | $A_m$ = 0.1 |
| Scatterer | $T_s$ = 0.01 | $A_s$ = 0.4 |

Also assumed are a backscatter radius $\beta$ of 30 µm and an image dose $Q$, defined below, of 0.1 C/m². The value of $\eta$ is that of Problem 1. Find the ring opening, the blur, the contrast and the energy load on the wafer at $d=1/2$.

**Solution.**

**Step 1: Identify the exposures.** Before blurring, the two openings deliver

$$D[T_s+(T_m-T_s)p]\quad\text{and}\quad fD[A_m+(A_s-A_m)(1-p)].$$

The tool thus writes the pattern and its inverse together, with a uniform dose $U$ on top:

$$Q=D(T_m-T_s),\qquad Q_c=fD(A_s-A_m),\qquad U=D(T_s+fA_m).$$

**Step 2: Set the ring opening.** The condition $Q_c=\eta Q/(1+\eta)$ becomes

$$f=\frac{\eta}{1+\eta}\,\frac{T_m-T_s}{A_s-A_m}.$$

The result is $f$ = 0.613. It is below 1, so the ring can supply the correction. The illuminating dose $D$ cancels: changing the exposure time preserves the balance.

**Step 3: Set the blur.** The Owen–Rissman width gives $\beta_c$ = 26.7 µm. The second-moment width would be 23.7 µm. With the former, Problem 5 puts the largest background deviation at a long edge of a large area at 0.00670 $Q$, at a distance of 34.8 µm from the edge.

**Step 4: Find the contrast.** The uniform dose deposits $(1+\eta)U$ everywhere. For an equalised background,

$$E=Q(p+\eta)+(1+\eta)U,\qquad C=\frac{1}{1+2\eta+2(1+\eta)U/Q}.$$

Here $U/Q$ is 0.145, and the contrast is 0.375. With $U=0$ it would be $1/(1+2\eta)$, or 0.455. Electrons that cross the membrane and pass the ring thus cost contrast beyond the GHOST value, as does leakage from the scatterer through the centre.

**Step 5: Find the energy load.** Each arriving electron carries $E_0$ = 100 keV. The incident energy per area, averaged over the pattern, is

$$W=\frac{E_0}{e}\left[Qd+Q_c(1-d)+U\right].$$

At $d=1/2$ this is 0.833 J/cm². With the ring closed and the same $Q$, $Q_c$ vanishes and $U$ falls to $DT_s$, which gives 0.520 J/cm². The difference is the energy brought by the correction.

**Result for the model tool.** The ring opening sets the correction dose, the blur sets the smoothness of the transition at large edges, and the ratio $U/Q$ sets the contrast lost beyond $1/(1+2\eta)$.